# Field ionisation of hydrogen: saddle, tunnelling and survival above the saddle: a program that tests the result

```python
"""Hydrogen in a static electric field, atomic units, V = -1/r + F z.
Results under test:
  saddle field            F = 1/(16 nstar^4)
  ground-state decay rate Gamma -> (4/F) exp(-2/(3F)) as F -> 0
  survival above saddle   barrier of the escape coordinate is -2 sqrt(Z2 F), 0 < Z2 < 1
Symbols: F field, E energy, Gamma = -2 Im E decay rate, xi = r+z, eta = r-z,
Z1 + Z2 = 1 separation constants, n1 and n2 parabolic quantum numbers (m = 0).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eig, solve
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_genlaguerre, gammaln, roots_laguerre

FIELD_SI = const.physical_constants["atomic unit of electric field"][0]
TIME_SI = const.physical_constants["atomic unit of time"][0]


# ---------- classical saddle, found by numerical maximisation ----------
def barrier_top(F, charge=1.0):
    """Maximum of -charge/d - F d over the distance d (for eta: d = eta/2)."""
    best = minimize_scalar(lambda s: charge * np.exp(-s) + F * np.exp(s),
                           bounds=(-5, 15), method="bounded",
                           options={"xatol": 1e-10})
    return -best.fun


def crossing_field(energy_of_F, low, high):
    return brentq(lambda F: energy_of_F(F) - barrier_top(F), low, high,
                  xtol=1e-15)


for nstar in (1.0, 2.7, 5.0):
    law = 1 / (16 * nstar**4)
    found = crossing_field(lambda F: -0.5 / nstar**2, 0.2 * law, 5 * law)
    assert abs(found / law - 1) < 1e-6
n_big = 5
red_law = 1 / (9 * n_big**4)
red_found = crossing_field(lambda F: -0.5 / n_big**2 - 1.5 * n_big**2 * F,
                           0.2 * red_law, 3 * red_law)
assert abs(red_found / red_law - 1) < 1e-6
assert abs(barrier_top(2e-4, 0.3) + 2 * np.sqrt(0.3 * 2e-4)) < 1e-10


def potential(x, z, F):
    return -1 / np.hypot(x, z) + F * z


F_test, step = 0.01, 0.01
z_s = -1 / np.sqrt(F_test)
centre = potential(0, z_s, F_test)
curve_x = (potential(step, z_s, F_test) + potential(-step, z_s, F_test)
           - 2 * centre) / step**2
curve_z = (potential(0, z_s + step, F_test) + potential(0, z_s - step, F_test)
           - 2 * centre) / step**2
assert abs(curve_x * abs(z_s)**3 - 1) < 1e-3
assert abs(curve_z * abs(z_s)**3 + 2) < 1e-3

# ---------- separated equations in a Laguerre basis ----------
SIZE = 40
index = np.arange(SIZE + 1)
X_long = (np.diag(2.0 * index + 1) - np.diag(index[1:] * 1.0, 1)
          - np.diag(index[1:] * 1.0, -1))
X = X_long[:SIZE, :SIZE]
X2 = (X_long @ X_long)[:SIZE, :SIZE]
KIN = np.diag(index[:SIZE] + 0.5) - X / 4


def operator(E, F, scale):
    """Its eigenvalues are Z1; with -F in place of F they are Z2."""
    return scale * KIN - E * X / (2 * scale) + F * X2 / (4 * scale**2)


def xi_constant(E, F, n, n1):
    values = np.linalg.eigvals(operator(E, F, 1 / n))
    return values[np.argsort(values.real)][n1]


def mismatch(E, F, n, n1):
    rotated_scale = np.exp(-0.5j) / n
    z2_all = np.linalg.eigvals(operator(E, -F, rotated_scale))
    gap = z2_all + xi_constant(E, F, n, n1) - 1
    return gap[np.argmin(abs(gap))]


def resonance(F, n, n1):
    """Complex energy and Z2, followed from zero field."""
    previous = E = -0.5 / n**2 + 0j
    for part in range(1, 6):
        field = F * part / 5
        previous, E = E, 2 * E - previous
        for _ in range(5):
            h = 1e-5 * abs(E)
            g0 = mismatch(E, field, n, n1)
            g1 = mismatch(E + h, field, n, n1)
            E = E - h * g0 / (g1 - g0)
    assert abs(mismatch(E, F, n, n1)) < 1e-10
    return E, 1 - xi_constant(E, F, n, n1)


# first-order Stark shift of the bluest n = 5 state
small_F = 1e-6
shift = resonance(small_F, 5, 4)[0].real + 0.02
assert abs(shift / (1.5 * 5 * 4 * small_F) - 1) < 2e-3


# ---------- ground-state rate from outgoing flux over norm ----------
def flux_rate(F):
    E, Z2 = (value.real for value in resonance(F, 1, 0))
    vector = np.linalg.eigh(operator(E, F, 1.0))[1][:, 0]
    mean_xi = vector @ X @ vector

    def p_squared(eta):
        return E / 2 + Z2 / eta + 1 / (4 * eta**2) + F * eta / 4

    def rhs(eta, y):
        density = abs(y[0])**2
        return [y[1], -p_squared(eta) * y[0], density / eta, density]

    far, near = 6 / F, 1e-3
    p = np.sqrt(p_squared(far))
    slope = (-Z2 / far**2 - 1 / (2 * far**3) + F / 4) / (2 * p)
    chi = p**-0.5
    start = np.array([chi, (1j * p - slope / (2 * p)) * chi, 0, 0], complex)
    flux = (np.conj(start[0]) * start[1]).imag
    end = solve_ivp(rhs, (far, near), start, method="DOP853",
                    rtol=1e-9, atol=1e-9).y[:, -1]
    norm_g = abs(end[2]) + abs(end[0])**2
    return E, 4 * flux / (mean_xi * norm_g + abs(end[3]))


def tunnel_law(F):
    return 4 / F * np.exp(-2 / (3 * F))


fields = [0.04, 0.02, 0.01, 0.005]
ground = [flux_rate(F) for F in fields]
ratios = [g[1] / tunnel_law(F) for g, F in zip(ground, fields)]
scaled_rate = -2 * resonance(0.04, 1, 0)[0].imag
# the norm of a decaying state is defined only up to relative order Gamma*time
assert abs(ground[0][1] / scaled_rate - 1) < 2e-3
assert all(np.diff(ratios) > 0)
limit = 2 * ratios[3] - ratios[2]
assert abs(limit - 1) < 5e-3          # remainder is of order F squared


# matching integral with the complete p(eta), evaluated by quadrature
def log_matched_rate(F, eta0):
    def q(eta):
        return 0.25 - 1 / (2 * eta) - 1 / (4 * eta**2) - F * eta / 4
    turn = brentq(q, 0.5 / F, 2 / F, xtol=1e-9)
    span = turn - eta0
    action = quad(lambda t: 2 * span * t
                  * np.sqrt(max(q(turn - span * t * t), 0)),
                  0, 1, limit=500, epsabs=1e-5, epsrel=1e-11)[0]
    return np.log(2 * eta0 * np.sqrt(q(eta0))) - eta0 - 2 * action


F_match, eta_match = 1e-5, 50.0
match_error = (log_matched_rate(F_match, eta_match)
               - np.log(4 / F_match) + 2 / (3 * F_match))
assert abs(match_error) < 0.03        # terms in 1/eta0^2 and F*eta0^2 remain

# ---------- n = 5 at twice its saddle field ----------
n = 5
F5 = 2 / (16 * n**4)
states = [resonance(F5, n, n1) for n1 in range(n)]
energies = np.array([s[0].real for s in states])
rates = np.array([-2 * s[0].imag for s in states])
z2 = np.array([s[1].real for s in states])
own_tops = np.array([barrier_top(F5, value) for value in z2])
saddle = barrier_top(F5)
assert np.all(energies > saddle)
assert np.all((z2 > 0) & (z2 < 1))
assert energies[-1] < own_tops[-1]
assert np.argmin(rates) == n - 1 and rates[0] > 100 * rates[-1] > 0

# ---------- independent spherical basis, then a non-Coulomb core ----------
L_COUNT, K_COUNT, lam = 21, 32, 0.2
rotation = np.exp(0.35j)
x, weight = roots_laguerre(100)
weight = weight * np.exp(x)
r = x / (2 * lam)
total = L_COUNT * K_COUNT
H = np.zeros((total, total), complex)
S = np.zeros((total, total))
CORE = np.zeros((total, total), complex)
radial = []
for l in range(L_COUNT):
    radial.append(np.array([
        np.exp(0.5 * (gammaln(k + 1) - gammaln(k + 2 * l + 2)) - x / 2)
        * x**(l + 1) * eval_genlaguerre(k, 2 * l + 1, x)
        for k in range(K_COUNT)]))
for l, phi in enumerate(radial):
    block = slice(l * K_COUNT, (l + 1) * K_COUNT)
    overlap = (phi * weight) @ phi.T
    kinetic = (2 * lam**2 * np.diag(np.arange(K_COUNT) + l + 1.0)
               - lam**2 / 2 * overlap)
    S[block, block] = overlap
    H[block, block] = (kinetic / rotation**2
                       - 2 * lam * np.eye(K_COUNT) / rotation)
    core_values = np.exp(-r * rotation) / (r * rotation)
    CORE[block, block] = (phi * weight * core_values) @ phi.T
    if l + 1 < L_COUNT:
        after = slice((l + 1) * K_COUNT, (l + 2) * K_COUNT)
        angular = (l + 1) / np.sqrt((2 * l + 1) * (2 * l + 3))
        coupling = (F5 * rotation * angular
                    * (phi * weight * r) @ radial[l + 1].T)
        H[block, after] = coupling
        H[after, block] = coupling.T


def refine(matrix, E, vector, rounds=3):
    """Rayleigh iteration for a complex-symmetric matrix pair."""
    for _ in range(rounds):
        image = solve(matrix - (E + 1e-12) * S, S @ vector)
        E = E + 1e-12 + (vector @ S @ vector) / (vector @ S @ image)
        vector = image / np.sqrt(image @ S @ image)
    return E, vector


blue_E, blue_vector = refine(H, states[-1][0], np.ones(total, complex))
blue_rate = -2 * blue_E.imag
assert abs(blue_E.real - energies[-1]) < 1e-7
assert abs(blue_rate / rates[-1] - 1) < 0.05

core_strength = 0.3
core_E, core_vector = blue_E, blue_vector
for strength in np.linspace(0, core_strength, 5)[1:]:
    core_E, core_vector = refine(H + strength * CORE, core_E, core_vector)
core_rate = -2 * core_E.imag
assert abs(core_E.real - blue_E.real) < 1.5 * n * F5
assert core_rate > 10 * blue_rate

s_block = slice(0, K_COUNT)
s_levels = eig((H + core_strength * CORE)[s_block, s_block],
               S[s_block, s_block], right=False)
s_energy = s_levels[np.argmin(abs(s_levels + 0.02))].real
nstar_core = np.sqrt(-0.5 / s_energy)
core_saddle_field = crossing_field(lambda F: s_energy, 1e-5, 1e-3)
assert abs(core_saddle_field * 16 * nstar_core**4 - 1) < 1e-6

# ---------- numbers for the text ----------
print("Ground state of hydrogen")
print(f"saddle field for n*=1: {1/16:.4f} a.u.")
for F, (E, rate), ratio in zip(fields, ground, ratios):
    print(f"F={F:.3f} a.u.: E={E:.8f} hartree")
    print(f"  numerical rate={rate:.5e} a.u., law={tunnel_law(F):.5e} a.u.")
    print(f"  numerical rate / law={ratio:.5f}")
print(f"ratio extrapolated linearly to F=0: {limit:.5f}")
print(f"complex-scaling rate at F=0.04: {scaled_rate:.5e} a.u.")
print(f"numerical rate at F=0.02: {ground[1][1]/TIME_SI:.4e} 1/s")
print(f"matching test: F={F_match:.0e} a.u., eta0={eta_match:.0f} bohr")
print(f"  error in ln(rate)={match_error:.5f}")
print("Hydrogen n=5, m=0")
print(f"saddle field={F5/2:.4e} a.u. = {F5/2*FIELD_SI:.4e} V/m")
print(f"first-order red-state estimate 1/(9n^4)={red_law:.4e} a.u.")
print(f"applied field={F5:.4e} a.u., saddle energy={saddle:.6f} hartree")
for n1 in range(n):
    print(f"n1={n1}, n2={n-1-n1}: E={energies[n1]:.6f} hartree, "
          f"Z2={z2[n1]:.4f}")
    print(f"  own barrier={own_tops[n1]:.6f} hartree, "
          f"rate={rates[n1]:.4e} a.u.")
print(f"red rate / blue rate={rates[0]/rates[-1]:.3e}")
period = 2 * np.pi * n**3
print(f"zero-field Kepler period={period:.2f} a.u.")
print(f"blue lifetime / Kepler period={1/(rates[-1]*period):.3e}")
print(f"blue rate, spherical basis={blue_rate:.4e} a.u.")
print(f"Repulsive model core {core_strength:.1f} exp(-r)/r")
print(f"zero-field 5s: E={s_energy:.6f} hartree, n*={nstar_core:.4f}")
print(f"5s saddle field={core_saddle_field:.4e} a.u.")
print(f"blue state with core: E={core_E.real:.6f} hartree")
print(f"blue rate with core={core_rate:.4e} a.u.")
print(f"rate with core / without core={core_rate/blue_rate:.3e}")
print("done: every assertion held")
```

It prints:

```
Ground state of hydrogen
saddle field for n*=1: 0.0625 a.u.
F=0.040 a.u.: E=-0.50377159 hartree
  numerical rate=3.89180e-06 a.u., law=5.77775e-06 a.u.
  numerical rate / law=0.67358
F=0.020 a.u.: E=-0.50090922 hartree
  numerical rate=5.54590e-13 a.u., law=6.67648e-13 a.u.
  numerical rate / law=0.83066
F=0.010 a.u.: E=-0.50022556 hartree
  numerical rate=4.07078e-27 a.u., law=4.45753e-27 a.u.
  numerical rate / law=0.91324
F=0.005 a.u.: E=-0.50005628 hartree
  numerical rate=9.49803e-56 a.u., law=9.93480e-56 a.u.
  numerical rate / law=0.95604
ratio extrapolated linearly to F=0: 0.99884
complex-scaling rate at F=0.04: 3.89270e-06 a.u.
numerical rate at F=0.02: 2.2928e+04 1/s
matching test: F=1e-05 a.u., eta0=50 bohr
  error in ln(rate)=-0.00710
Hydrogen n=5, m=0
saddle field=1.0000e-04 a.u. = 5.1422e+07 V/m
first-order red-state estimate 1/(9n^4)=1.7778e-04 a.u.
applied field=2.0000e-04 a.u., saddle energy=-0.028284 hartree
n1=0, n2=4: E=-0.026980 hartree, Z2=0.8821
  own barrier=-0.026564 hartree, rate=1.8726e-04 a.u.
n1=1, n2=3: E=-0.023904 hartree, Z2=0.6585
  own barrier=-0.022952 hartree, rate=7.0802e-05 a.u.
n1=2, n2=2: E=-0.020797 hartree, Z2=0.4504
  own barrier=-0.018983 hartree, rate=1.5962e-05 a.u.
n1=3, n2=1: E=-0.017673 hartree, Z2=0.2581
  own barrier=-0.014368 hartree, rate=1.6003e-06 a.u.
n1=4, n2=0: E=-0.014535 hartree, Z2=0.0814
  own barrier=-0.008070 hartree, rate=4.0248e-08 a.u.
red rate / blue rate=4.653e+03
zero-field Kepler period=785.40 a.u.
blue lifetime / Kepler period=3.163e+04
blue rate, spherical basis=4.0248e-08 a.u.
Repulsive model core 0.3 exp(-r)/r
zero-field 5s: E=-0.019156 hartree, n*=5.1089
5s saddle field=9.1740e-05 a.u.
blue state with core: E=-0.014236 hartree
blue rate with core=7.0101e-05 a.u.
rate with core / without core=1.742e+03
done: every assertion held
```
